# Inelastic Line Width of an 80 eV Electron: test program

```python
# Result under test: an electron of kinetic energy E and inelastic mean free
# path lam has an energy line of full width at half maximum
#     Gamma = hbar * v / lam,   v = sqrt(2 E / m),
# equivalent to an absorbing potential -i W with W = Gamma / 2.
# Units inside the program: eV, nm, fs.
# Tests: numerical Fourier widths, Schroedinger transmission through absorbing
# slabs, and a random walk with competing elastic and inelastic collisions.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp, trapezoid
from scipy.optimize import brentq

hbar = const.hbar / const.e * 1e15                        # eV fs
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # hbar^2/2m, eV nm^2
rest_energy = const.m_e * const.c**2 / const.e            # eV


def speed(energy, mass_ratio=1.0):
    """Free-particle speed in nm/fs for an energy in eV."""
    return np.sqrt(2 * energy * const.e / (mass_ratio * const.m_e)) * 1e-6


def width(energy, path, mass_ratio=1.0):
    """Derived formula for the full width in eV."""
    return hbar * speed(energy, mass_ratio) / path


energy = 80.0          # eV
lam = 0.60             # nm, rough typical value
elastic_path = 0.50    # nm, rough typical value
loss_width = 20.0      # eV, rough width of the energy-loss spectrum
zero_shift = 10.0      # eV, rough uncertainty of the energy zero
trial_mass = 1.10      # trial band mass in free electron masses
temperature = 300.0    # K

v = speed(energy)
tau = lam / v
gamma = width(energy, lam)
absorb = gamma / 2
k = np.sqrt(energy / kin)
assert abs(gamma - 5.8) < 0.05


# Full width of the power spectrum when the PROBABILITY decays as exp(-s/scale)
def fourier_full_width(scale):
    s = np.linspace(0, 60 * scale, 20001)
    amplitude = np.sqrt(np.exp(-s / scale))

    def power(q):
        return abs(simpson(amplitude * np.exp(1j * q * s), x=s))**2

    peak = power(0.0)
    return 2 * brentq(lambda q: power(q) / peak - 0.5, 0.0, 5 / scale)


time_width = hbar * fourier_full_width(tau)
assert abs(time_width / gamma - 1) < 1e-5
k_width = fourier_full_width(lam)
k_energy_span = kin * ((k + k_width / 2)**2 - (k - k_width / 2)**2)
assert abs(k_energy_span / gamma - 1) < 1e-5


# Transmission through absorbing slabs: start from the outgoing wave at the
# exit face and integrate back; each depth reached is one slab thickness.
def slab_transmission(potential, thickness):
    def rhs(depth, y):
        return [y[1], -(energy + 1j * potential) / kin * y[0]]

    sol = solve_ivp(rhs, (0, thickness[-1]), [1 + 0j, -1j * k],
                    method="DOP853", t_eval=thickness, rtol=1e-9, atol=1e-10)
    assert sol.success
    incident = (sol.y[0] - sol.y[1] / (1j * k)) / 2
    return 1 / abs(incident)**2


thickness = np.linspace(0, 12 * lam, 2401)
trans = slab_transmission(absorb, thickness)
wave_path = trapezoid(trans, thickness)
trans_one_path = trans[200]          # slab of thickness lam
# tolerance: reflections and (W/E)^2 terms are below one part in a thousand
assert abs(wave_path / lam - 1) < 3e-3
assert abs(trans_one_path / np.exp(-1) - 1) < 3e-3
wrong_path = trapezoid(slab_transmission(gamma, thickness), thickness)
assert abs(wrong_path / lam - 0.5) < 5e-3

# Random walk: isotropic elastic collisions until the first inelastic one
rng = np.random.default_rng(12345)
walkers = 200000
position = np.zeros((walkers, 3))
path = np.zeros(walkers)
alive = np.arange(walkers)
first_flight = None
while alive.size:
    to_inelastic = rng.exponential(lam, alive.size)
    to_elastic = rng.exponential(elastic_path, alive.size)
    step = np.minimum(to_inelastic, to_elastic)
    if first_flight is None:
        first_flight = step.mean()
    direction = rng.normal(size=(alive.size, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    position[alive] += step[:, None] * direction
    path[alive] += step
    alive = alive[to_elastic < to_inelastic]
walk_path = path.mean()
walk_rms = np.sqrt((position**2).sum(axis=1).mean())
formula_rms = np.sqrt(2 * elastic_path * lam**2 / (elastic_path + lam))
total_path = 1 / (1 / lam + 1 / elastic_path)
# tolerances: several standard errors of the finite sample
assert abs(walk_path / lam - 1) < 0.015
assert abs(first_flight / total_path - 1) < 0.015
assert abs(walk_rms / formula_rms - 1) < 0.02

# Scales for judging neglected effects. The variable memory holds only
# hbar/(loss width); the true memory time depends on the spread of total
# final-state energies, the loss plus the scattered electron's energy.
lorentz = 1 + energy / rest_energy
v_rel = const.c * np.sqrt(1 - 1 / lorentz**2) * 1e-6
photon = const.h * const.c / 13.5e-9 / const.e
thermal = const.k * temperature / const.e
memory = hbar / loss_width
speed_change = speed(energy + gamma / 2) / v - 1

print(f"photon energy at 13.5 nm: {photon:.1f} eV")
print(f"photon energy minus electron energy: {photon - energy:.1f} eV")
print(f"electron kinetic energy E: {energy:.1f} eV")
print(f"inelastic mean free path lam: {lam:.2f} nm")
print(f"hbar: {hbar:.4f} eV fs")
print(f"speed v: {v:.3f} nm/fs")
print(f"lifetime tau: {tau:.4f} fs")
print(f"full width Gamma = hbar v/lam: {gamma:.3f} eV")
print(f"Gamma converted: {gamma * const.e * 1e19:.2f} e-19 J")
print(f"half width = absorbing potential W: {absorb:.3f} eV")
print(f"Gamma/E: {gamma / energy:.4f}")
print(f"wave number k: {k:.2f} 1/nm")
print(f"k*lam: {k * lam:.1f}")
print(f"full width from time Fourier integral: {time_width:.3f} eV")
print(f"wave-number full width, numerical: {k_width:.4f} 1/nm")
print(f"energy span of that width: {k_energy_span:.3f} eV")
print(f"mean path from wave equation, W=Gamma/2: {wave_path:.4f} nm")
print(f"mean path from wave equation, W=Gamma: {wrong_path:.4f} nm")
print(f"transmission of a slab of thickness lam: {trans_one_path:.4f}")
print(f"exp(-1): {np.exp(-1):.4f}")
print(f"Gamma for lam = 0.50 nm: {width(energy, 0.5):.2f} eV")
print(f"Gamma for lam = 1.00 nm: {width(energy, 1.0):.2f} eV")
print(f"assumed shift of energy zero: {zero_shift:.0f} eV")
print(f"Gamma with E raised by it: {width(energy + zero_shift, lam):.2f} eV")
print(f"trial band mass: {trial_mass:.2f} free electron masses")
print(f"Gamma with trial mass: {width(energy, lam, trial_mass):.2f} eV")
print(f"assumed elastic mean free path: {elastic_path:.2f} nm")
print(f"elastic part of plane-wave width: {width(energy, elastic_path):.2f} eV")
print(f"total plane-wave width: {width(energy, total_path):.2f} eV")
print(f"mean first flight, formula: {total_path:.4f} nm")
print(f"mean first flight, random walk: {first_flight:.4f} nm")
print(f"mean path to inelastic event, walk: {walk_path:.4f} nm")
print(f"rms displacement at that event, walk: {walk_rms:.3f} nm")
print(f"rms displacement, formula: {formula_rms:.3f} nm")
print(f"rms displacement without elastic: {np.sqrt(2) * lam:.3f} nm")
print(f"assumed width of loss spectrum: {loss_width:.0f} eV")
print(f"time scale hbar/(loss width): {memory:.4f} fs")
print(f"that time scale / lifetime: {memory / tau:.2f}")
print(f"speed change at E + Gamma/2: {100 * speed_change:.2f} percent")
print(f"relativistic change of speed: {100 * (v_rel / v - 1):.4f} percent")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal:.4f} eV")
print(f"kT/Gamma: {thermal / gamma:.4f}")
print("verified")
```

Running it gives:

```
photon energy at 13.5 nm: 91.8 eV
photon energy minus electron energy: 11.8 eV
electron kinetic energy E: 80.0 eV
inelastic mean free path lam: 0.60 nm
hbar: 0.6582 eV fs
speed v: 5.305 nm/fs
lifetime tau: 0.1131 fs
full width Gamma = hbar v/lam: 5.819 eV
Gamma converted: 9.32 e-19 J
half width = absorbing potential W: 2.910 eV
Gamma/E: 0.0727
wave number k: 45.82 1/nm
k*lam: 27.5
full width from time Fourier integral: 5.819 eV
wave-number full width, numerical: 1.6667 1/nm
energy span of that width: 5.819 eV
mean path from wave equation, W=Gamma/2: 0.6002 nm
mean path from wave equation, W=Gamma: 0.3004 nm
transmission of a slab of thickness lam: 0.3680
exp(-1): 0.3679
Gamma for lam = 0.50 nm: 6.98 eV
Gamma for lam = 1.00 nm: 3.49 eV
assumed shift of energy zero: 10 eV
Gamma with E raised by it: 6.17 eV
trial band mass: 1.10 free electron masses
Gamma with trial mass: 5.55 eV
assumed elastic mean free path: 0.50 nm
elastic part of plane-wave width: 6.98 eV
total plane-wave width: 12.80 eV
mean first flight, formula: 0.2727 nm
mean first flight, random walk: 0.2721 nm
mean path to inelastic event, walk: 0.5980 nm
rms displacement at that event, walk: 0.572 nm
rms displacement, formula: 0.572 nm
rms displacement without elastic: 0.849 nm
assumed width of loss spectrum: 20 eV
time scale hbar/(loss width): 0.0329 fs
that time scale / lifetime: 0.29
speed change at E + Gamma/2: 1.80 percent
relativistic change of speed: -0.0117 percent
temperature: 300 K
thermal energy kT: 0.0259 eV
kT/Gamma: 0.0044
verified
```
